# When chemically equivalent nuclei show their coupling: the AA'XX' spectrum of 1,1-difluoroethylene: a numerical check

```python
"""AA'XX' spectrum of four spins 1/2 (A = H, X = F in 1,1-difluoroethylene).
Result under test: the A half spectrum has lines, relative to the A shift, at
  +-N/2        fraction 1/4 each
  +-(R-K)/2    fraction (1+K/R)/16 each;  +-(R+K)/2  fraction (1-K/R)/16 each
  +-(P-M)/2    fraction (1+M/P)/16 each;  +-(P+M)/2  fraction (1-M/P)/16 each
K = JAA+JXX, M = JAA-JXX, N = JAX+JAXp, L = JAX-JAXp,
R = sqrt(K^2+L^2), P = sqrt(M^2+L^2); all couplings in Hz.
JAA, JXX: couplings inside the pairs; JAX (cis), JAXp (trans): between pairs.
The independent side is diagonalization of the 16-state Hamiltonian.
"""
import numpy as np

raise_one = np.array([[0.0, 1.0], [0.0, 0.0]])
z_one = np.diag([0.5, -0.5])


def embed(op, site):
    out = np.eye(1)
    for k in range(4):
        out = np.kron(out, op if k == site else np.eye(2))
    return out


# sites 0, 1 are A, A'; sites 2, 3 are X, X'
Z = [embed(z_one, k) for k in range(4)]
UP = [embed(raise_one, k) for k in range(4)]


def dot(i, j):
    return Z[i] @ Z[j] + 0.5 * (UP[i] @ UP[j].T + UP[i].T @ UP[j])


def hamiltonian(JAA, JXX, JAX, JAXp, nuA=1000.0, nuX=-5000.0, full=False):
    H = nuA * (Z[0] + Z[1]) + nuX * (Z[2] + Z[3])
    H = H + JAA * dot(0, 1) + JXX * dot(2, 3)
    for i, j, J in [(0, 2, JAX), (1, 3, JAX), (0, 3, JAXp), (1, 2, JAXp)]:
        H = H + J * (dot(i, j) if full else Z[i] @ Z[j])
    return H


def transitions(couplings, nucleus="A", nuA=1000.0, nuX=-5000.0, full=False):
    """All transition frequencies (relative to the shift) and fractions."""
    E, V = np.linalg.eigh(hamiltonian(*couplings, nuA, nuX, full))
    detect = UP[0] + UP[1] if nucleus == "A" else UP[2] + UP[3]
    strength = (V.T @ detect @ V) ** 2
    centre = nuA if nucleus == "A" else nuX
    freq = E[:, None] - E[None, :] - centre
    keep = strength > 1e-9
    return freq[keep], strength[keep] / np.sum(detect ** 2)


def formula(couplings):
    JAA, JXX, JAX, JAXp = couplings
    K, M, N, L = JAA + JXX, JAA - JXX, JAX + JAXp, JAX - JAXp
    R, P = np.hypot(K, L), np.hypot(M, L)
    pos = np.array([N, R - K, R + K, P - M, P + M]) / 2
    frac = np.array([4, 1 + K / R, 1 - K / R, 1 + M / P, 1 - M / P]) / 16
    return np.concatenate([-pos, pos]), np.concatenate([frac, frac])


def merge(freq, frac, tol=1e-3):
    """Sum transitions that coincide; return rows (position, fraction)."""
    groups = []
    for k in np.argsort(freq):
        if frac[k] < 1e-9:
            continue
        if groups and freq[k] - groups[-1][-1][0] < tol:
            groups[-1].append((freq[k], frac[k]))
        else:
            groups.append([(freq[k], frac[k])])
    rows = []
    for g in groups:
        g = np.array(g)
        rows.append((np.sum(g[:, 0] * g[:, 1]) / g[:, 1].sum(), g[:, 1].sum()))
    return np.array(rows)


def lines(couplings, **options):
    return merge(*transitions(couplings, **options))


def same(a, b, tol=1e-7):
    return a.shape == b.shape and np.allclose(a, b, rtol=0, atol=tol)


JAA, JXX, JAX, JAXp = example = (5.0, 35.0, 1.0, 35.0)
K, M, N, L = JAA + JXX, JAA - JXX, JAX + JAXp, JAX - JAXp
R, P = np.hypot(K, L), np.hypot(M, L)
print(f"J(AA') = {JAA:.0f} Hz, J(XX') = {JXX:.0f} Hz")
print(f"J(AX) cis = {JAX:.0f} Hz, J(AX') trans = {JAXp:.0f} Hz")
print(f"K = {K:.0f} Hz, M = {M:.0f} Hz, N = {N:.0f} Hz, L = {L:.0f} Hz")
print(f"R = {R:.3f} Hz, P = {P:.3f} Hz")

# Mixed levels: eigenvalues with zero spin projection in both pairs
H0 = hamiltonian(*example)
mA, mX = np.diag(Z[0] + Z[1]), np.diag(Z[2] + Z[3])
central = np.where((np.abs(mA) < 0.1) & (np.abs(mX) < 0.1))[0]
levels = np.linalg.eigvalsh(H0[np.ix_(central, central)])
expected = np.sort([-K/4 + R/2, -K/4 - R/2, -K/4 + P/2, -K/4 - P/2])
assert np.allclose(levels, expected, atol=1e-9)
print("Mixed levels (Hz):", " ".join(f"{e:.3f}" for e in levels))

# Ten lines from diagonalization against the formula
spectrum = lines(example)
assert len(spectrum) == 10
assert same(spectrum, merge(*formula(example)))
assert abs(spectrum[:, 1].sum() - 1) < 1e-10
print("Ten proton lines: offset from shift (Hz), share of half spectrum (%)")
for position, share in spectrum:
    print(f"  {position:8.3f}  {100 * share:7.3f}")

# Random couplings of both signs, compared through the time signal
rng = np.random.default_rng(4)
times = np.linspace(0, 0.5, 60)
worst = 0.0
for _ in range(100):
    trial = rng.uniform(-50, 50, 4)
    signals = [np.exp(2j * np.pi * np.outer(times, f)) @ a
               for f, a in (transitions(trial), formula(trial))]
    worst = max(worst, np.max(np.abs(signals[0] - signals[1])))
assert worst < 1e-6  # transitions weaker than 1e-9 are dropped on one side
print(f"Largest signal error, 100 random coupling sets: {worst:.1e} (signal at t=0 is 1)")

# Response of the two outermost lines to each coupling inside a pair
step = 0.01
slopes = np.zeros((2, 2))
for which in range(2):
    plus, minus = list(example), list(example)
    plus[which] += step
    minus[which] -= step
    change = lines(plus)[:, 0] - lines(minus)[:, 0]
    slopes[which] = change[[-1, -2]] / (2 * step)
outer_slope = (1 + K / R) / 2
next_slope = (1 - M / P) / 2
assert np.allclose(slopes, [[outer_slope, -next_slope],
                            [outer_slope, next_slope]], atol=1e-5)
for name, row in zip(("J(AA')", "J(XX')"), slopes):
    print(f"Shift per Hz of {name}: outermost {row[0]:.3f}, next {row[1]:.3f} Hz/Hz")

# Number of lines when couplings inside the pairs are removed
cases = {"J(XX')=0": (JAA, 0.0, JAX, JAXp), "J(AA')=0": (0.0, JXX, JAX, JAXp),
         "both=0": (0.0, 0.0, JAX, JAXp)}
for (name, case), count in zip(cases.items(), (6, 6, 4)):
    found = lines(case)
    assert len(found) == count
    print(f"{name}: {len(found)} lines, positive offsets (Hz):",
          " ".join(f"{x:.3f}" for x in found[found[:, 0] > 0, 0]))

# Magnetic equivalence: equal couplings between the pairs
equal = N / 2
triplet = lines((JAA, JXX, equal, equal))
for pair in [(0.0, 0.0), (12.0, -70.0), (-8.0, 35.0)]:
    assert same(lines((*pair, equal, equal)), triplet)
assert same(triplet, np.array([[-equal, .25], [0, .5], [equal, .25]]))
print(f"Equal H-F couplings of {equal:.0f} Hz: offsets (Hz)",
      " ".join(f"{x + 0.0:.1f}" for x in np.round(triplet[:, 0], 6)),
      "shares (%)", " ".join(f"{100 * a:.0f}" for a in triplet[:, 1]))
assert len(lines((JAA, JXX, 0.0, 0.0))) == 1
print("Lines without any H-F coupling:", len(lines((JAA, JXX, 0.0, 0.0))))


def commutator_norm(H, i, j):
    return np.linalg.norm(H @ dot(i, j) - dot(i, j) @ H)


H_equal = hamiltonian(JAA, JXX, equal, equal)
assert max(commutator_norm(H_equal, 0, 1), commutator_norm(H_equal, 2, 3)) < 1e-8
assert min(commutator_norm(H0, 0, 1), commutator_norm(H0, 2, 3)) > 1
total_up = UP[0] + UP[1]
assert np.linalg.norm(total_up @ dot(0, 1) - dot(0, 1) @ total_up) < 1e-12
print(f"Norm of [H, I1.I2]: {commutator_norm(H0, 0, 1):.2f} Hz in the example")

# Reading the couplings back from the diagonalized spectrum
positive = spectrum[spectrum[:, 0] > 0]
strong = np.argmax(positive[:, 1])
N_read = 2 * positive[strong, 0]
p = np.delete(positive[:, 0], strong)
assert abs(p[0] * p[3] - p[1] * p[2]) < 1e-6
big, small = p[3] - p[0], p[2] - p[1]
L_read = 2 * np.sqrt(p[0] * p[3])
inside = sorted([(big + small) / 2, (big - small) / 2])
between = sorted([(N_read + L_read) / 2, (N_read - L_read) / 2])
assert np.allclose(inside, sorted([JAA, JXX]), atol=1e-6)
assert np.allclose(between, sorted([JAX, JAXp]), atol=1e-6)
print(f"Products inner*outer (Hz^2): {p[0] * p[3]:.3f} and {p[1] * p[2]:.3f}")
print(f"Outer minus inner (Hz): {big:.3f} and {small:.3f}")
print(f"Read back, inside pairs: {inside[0]:.3f} and {inside[1]:.3f} Hz")
print(f"Read back, between pairs: {between[0]:.3f} and {between[1]:.3f} Hz")

# What the spectrum cannot and can tell
for twin in [(JXX, JAA), (-JAA, JXX), (JAA, -JXX), (-JAA, -JXX)]:
    assert same(lines((*twin, JAX, JAXp)), spectrum)
assert same(lines(example, nucleus="X"), spectrum)
reversed_sign = lines((JAA, JXX, JAX, -JAXp))
assert not same(reversed_sign, spectrum, tol=0.1)
top = reversed_sign[np.argmax(reversed_sign[:, 1]), 0]
print(f"Strong lines if J(AX') changes sign: +-{abs(top):.3f} Hz")

# Weak coupling between H and F against the full scalar coupling
separation = 2.0e7
exact = lines(example, nuX=1000.0 - separation, full=True)
assert exact.shape == spectrum.shape
error = np.max(np.abs(exact[:, 0] - spectrum[:, 0]))
assert error < 1e-3 and np.max(np.abs(exact[:, 1] - spectrum[:, 1])) < 1e-4
print(f"H-F separation {separation / 1e6:.0f} MHz: largest line error {error:.1e} Hz")

# Deceptive triplet: large coupling inside the X pair
JXX_big = 350.0
deceptive = lines((JAA, JXX_big, JAX, JAXp))
d = deceptive[deceptive[:, 0] > 0]
estimate = [L**2 / (4 * (JXX_big + JAA)), L**2 / (4 * (JXX_big - JAA))]
assert np.allclose(d[:2, 0], estimate, rtol=0.01)
centre_share = deceptive[np.abs(deceptive[:, 0]) < 2, 1].sum()
outer_share = deceptive[np.abs(deceptive[:, 0]) > 100, 1].sum()
assert abs(centre_share - 0.5) < 0.005 and outer_share < 0.005
print(f"J(XX') = {JXX_big:.0f} Hz: inner lines +-{d[0, 0]:.3f}, +-{d[1, 0]:.3f} Hz")
print(f"  estimates L^2/(4|K|), L^2/(4|M|): {estimate[0]:.3f}, {estimate[1]:.3f} Hz")
print(f"  share of four inner lines {100 * centre_share:.2f} %, "
      f"of four outer lines {100 * outer_share:.2f} %")

print("success")
```

It prints:

```
J(AA') = 5 Hz, J(XX') = 35 Hz
J(AX) cis = 1 Hz, J(AX') trans = 35 Hz
K = 40 Hz, M = -30 Hz, N = 36 Hz, L = -34 Hz
R = 52.498 Hz, P = 45.343 Hz
Mixed levels (Hz): -36.249 -32.672 12.672 16.249
Ten proton lines: offset from shift (Hz), share of half spectrum (%)
   -46.249    1.488
   -37.672    2.115
   -18.000   25.000
    -7.672   10.385
    -6.249   11.012
     6.249   11.012
     7.672   10.385
    18.000   25.000
    37.672    2.115
    46.249    1.488
Largest signal error, 100 random coupling sets: 1.7e-12 (signal at t=0 is 1)
Shift per Hz of J(AA'): outermost 0.881, next -0.831 Hz/Hz
Shift per Hz of J(XX'): outermost 0.881, next 0.831 Hz/Hz
J(XX')=0: 6 lines, positive offsets (Hz): 14.683 18.000 19.683
J(AA')=0: 6 lines, positive offsets (Hz): 6.898 18.000 41.898
both=0: 4 lines, positive offsets (Hz): 17.000 18.000
Equal H-F couplings of 18 Hz: offsets (Hz) -18.0 0.0 18.0 shares (%) 25 50 25
Lines without any H-F coupling: 1
Norm of [H, I1.I2]: 34.00 Hz in the example
Products inner*outer (Hz^2): 289.000 and 289.000
Outer minus inner (Hz): 40.000 and 30.000
Read back, inside pairs: 5.000 and 35.000 Hz
Read back, between pairs: 1.000 and 35.000 Hz
Strong lines if J(AX') changes sign: +-17.000 Hz
H-F separation 20 MHz: largest line error 1.6e-05 Hz
J(XX') = 350 Hz: inner lines +-0.812, +-0.836 Hz
  estimates L^2/(4|K|), L^2/(4|M|): 0.814, 0.838 Hz
  share of four inner lines 49.88 %, of four outer lines 0.12 %
success
```
